Position and momentum representations from the commutator

1. Premises and conventions

Capitals X_j, P_j (j = 1, …, d) denote operators, and x, p denote points with real components. We write ∂_j = ∂/∂x_j, [A,B] = AB − BA, and a star for the complex conjugate.

(A) States are one-component wave functions ψ(x) = ⟨x|ψ⟩ on an open connected region Ω of ℝ^d, with scalar product ⟨ψ₁|ψ₂⟩ = ∫ ψ₁*ψ₂ d^dx. Position acts by multiplication: (X_jψ)(x) = x_jψ(x).

(B) Let D be the space of smooth functions with compact support in Ω. Each P_j is linear, maps D into D, and is symmetric there: ⟨ψ₁|P_jψ₂⟩ = ⟨P_jψ₁|ψ₂⟩.

(C) On D the canonical commutation relations hold:

[X_i,P_j] = iħδ_ij,   (1)

[P_i,P_j] = 0.   (2)

(D) Ω is simply connected. From section 6 on, Ω = ℝ^d.

2. The mixed commutator fixes P_j up to a function

Put Π_j = −iħ∂_j. By the product rule,

[X_i,Π_j]ψ = −iħx_i∂_jψ + iħ∂_j(x_iψ) = iħδ_ij ψ.

So Π_j satisfies (1). Subtracting this from (1) shows that A_j = P_j − Π_j commutes with every X_i. We show in three steps that A_j multiplies by a real smooth function.

Step 1. Let ψ in D vanish at a point a of Ω, and extend it by zero outside Ω. Integration along the segment from a to x gives

ψ(x) = Σ_i (x_i − a_i) v_i(x),   v_i(x) = ∫₀¹ (∂_iψ)(a + t(x − a)) dt.

The v_i are smooth. Choose η in D equal to 1 on the support of ψ. Then ψ = ηψ = Σ_i (X_i − a_i)(ηv_i), and each ηv_i lies in D. Since A_j commutes with X_i,

(A_jψ)(x) = Σ_i (x_i − a_i) (A_j(ηv_i))(x),

which vanishes at x = a. Thus ψ(a) = 0 implies (A_jψ)(a) = 0.

Step 2. Now let ψ in D be arbitrary, and choose u in D equal to 1 near a. The function ψ − ψ(a)u vanishes at a, so step 1 and linearity give

(A_jψ)(a) = f_j(a)ψ(a),   f_j(a) = (A_ju)(a).

Two choices of u differ by a function vanishing at a, so f_j(a) does not depend on the choice. One u serves for all points near a; there f_j equals A_ju and is therefore smooth.

Step 3. Integration by parts shows that Π_j is symmetric, the boundary terms vanishing by compact support. With (B), A_j is symmetric too. Hence ∫ (f_j − f_j*)|ψ|² d^dx = 0 for all ψ in D. Taking ψ supported in a small neighbourhood of any chosen point shows that f_j is real there.

The result is

P_j = −iħ∂_j + f_j(x),   f_j real and smooth.   (3)

3. Commuting momenta make the function a gradient

Partial derivatives commute on smooth functions, multiplications commute with each other, and [Π_i,f_j] = −iħ(∂_if_j). Inserting (3) therefore gives

[P_i,P_j] = [Π_i,f_j] − [Π_j,f_i] = −iħ(∂_if_j − ∂_jf_i).

So (2) is equivalent to

∂_if_j = ∂_jf_i.   (4)

By (4) and Stokes' theorem, the line integral of f vanishes round every loop that can be contracted to a point in Ω. By (D) every loop can be contracted. The integral χ(x) = ∫ f·dl from a fixed base point to x is then independent of the path. Extending the path by a short step along axis j gives ∂_jχ = f_j.

On ℝ^d the straight path from the origin gives χ(x) = ∫₀¹ Σ_i x_i f_i(tx) dt. Differentiating and using (4),

∂_jχ = ∫₀¹ {f_j(tx) + t Σ_i x_i (∂_if_j)(tx)} dt = ∫₀¹ (d/dt){t f_j(tx)} dt = f_j(x).

Under (A)–(D), then,

P_j = −iħ∂_j + ∂_jχ(x),   χ real and smooth.   (5)

Conversely, every such χ gives operators that satisfy (B) and (C).

4. A phase removes χ

Let U(x) be smooth with |U| = 1. Multiplication by U preserves scalar products and maps D onto D. Replace every state ψ by Uψ and every operator B by UBU⁻¹; all matrix elements stay the same. X_j commutes with U and keeps its form. For the momentum, (3) and ∂_j(U⁻¹) = −(∂_jU)/U² give

UP_jU⁻¹ = −iħ∂_j + f_j + iħ(∂_jU)/U.

The last two terms cancel if and only if

∂_jU = (i/ħ) f_j U.   (6)

With f_j = ∂_jχ, equation (6) is solved by U = exp(iχ/ħ). After this change of phase,

X_j = x_j,   P_j = −iħ∂_j.   (7)

This is the position representation. Restricted to D, all operator sets obeying (A)–(D) on a given Ω are unitarily equivalent to the operators (7) on D. The ratio of two solutions of (6) has zero gradient and is constant on the connected region Ω. So the form (7) fixes the phase of the wave functions up to one overall constant.

5. Why simple connectedness is a premise

Take the plane without the origin, with polar coordinates r, θ, and for real ν put

f = ħν(−x₂, x₁)/r².

Then ∂₁f₂ = ∂₂f₁ = ħν(x₂² − x₁²)/r⁴. So (4) holds, and the operators (3) satisfy (B) and (C). On the unit circle f·dl = ħν dθ, and (6) becomes dU/dθ = iνU. One turn multiplies U by exp(2πiν). For non-integer ν no single-valued U solves (6), and no phase brings P_j to the form (7). Premise (D) therefore cannot be dropped.

6. Momentum eigenfunctions

Take Ω = ℝ^d and the representation (7). The generalised eigenfunction u_p(x) = ⟨x|p⟩ obeys

−iħ∂_ju_p = p_j u_p,   j = 1, …, d.

Then exp(−ip·x/ħ)u_p has zero gradient, so u_p = C(p) exp(ip·x/ħ). These functions have constant modulus and are not square-integrable. We normalise them by the convention ⟨p′|p⟩ = δ(p − p′), with δ the d-dimensional delta function.

Fourier's theorem states ∫ exp(ik·x) d^dx = (2π)^d δ(k). With k = (p − p′)/ħ and δ(s/ħ) = ħ^d δ(s),

⟨p′|p⟩ = C(p′)* C(p) ∫ exp(i(p − p′)·x/ħ) d^dx = |C(p)|² (2πħ)^d δ(p − p′).

Hence |C| = (2πħ)^(−d/2). As a second convention we choose C real and positive:

⟨x|p⟩ = (2πħ)^(−d/2) exp(ip·x/ħ).   (8)

7. The momentum representation

Define φ(p) = ⟨p|ψ⟩. From (8) and Fourier inversion,

φ(p) = (2πħ)^(−d/2) ∫ exp(−ip·x/ħ) ψ(x) d^dx,   (9)

ψ(x) = (2πħ)^(−d/2) ∫ exp(ip·x/ħ) φ(p) d^dp.

By Plancherel's theorem this map extends to a unitary map on all square-integrable functions, so ∫|φ|² d^dp = ∫|ψ|² d^dx. By the Born rule, |φ(p)|² is the momentum probability density of a normalised state.

To transform the operators, extend (7) to smooth ψ that decay, with all derivatives, faster than any power. Boundary terms then vanish, and (9) may be differentiated under the integral.

For momentum, integration by parts moves the derivative onto the exponential:

⟨p|P_jψ⟩ = (2πħ)^(−d/2) ∫ {iħ∂_j exp(−ip·x/ħ)} ψ d^dx = p_j φ(p).

For position, use x_j exp(−ip·x/ħ) = iħ(∂/∂p_j) exp(−ip·x/ħ):

⟨p|X_jψ⟩ = (2πħ)^(−d/2) ∫ x_j exp(−ip·x/ħ) ψ d^dx = iħ ∂φ/∂p_j.

So in momentum space

P_j = p_j,   X_j = +iħ ∂/∂p_j.   (10)

The plus sign reproduces (1): iħ∂(p_jφ)/∂p_i − iħp_j ∂φ/∂p_i = iħδ_ij φ.

Replacing ψ by exp(iQ·x/ħ)ψ in (9) replaces φ(p) by φ(p − Q). The operator exp(iQ·X/ħ) thus transfers the momentum Q.

8. Illustration: Compton profile of free-electron sodium

Model. Take d = 3 and non-interacting electrons of free mass m and number density n, at zero temperature. Spin enters as two electrons per orbital. The orbitals equal L^(−3/2) exp(iκ·x/ħ) inside a cube of side L centred on the origin, and zero outside. Each component of κ is an integer multiple of 2πħ/L, which makes them orthonormal. Those with |κ| ≤ p_F are filled.

Momentum density. The integral (9) factorises into three elementary integrals, giving

|φ_κ(p)|² = w(p₁ − κ₁) w(p₂ − κ₂) w(p₃ − κ₃),

w(s) = (2ħ/πL) sin²(sL/2ħ)/s².

The function w has unit area. Since sin² ≤ 1, its weight at |s| > ε is at most 4ħ/(πεL) for any ε > 0. Hence w tends to a delta function as L → ∞, and we take this limit at fixed n.

Each orbital occupies a volume (2πħ/L)³ in κ space, so

nL³ = 2 (4πp_F³/3)/(2πħ/L)³,   p_F = ħ(3π²n)^(1/3).

The momentum density per electron, ρ(p), is the mean of |φ_κ(p)|² over the filled orbitals. In the limit it equals 3/(4πp_F³) for |p| < p_F and zero outside.

Profile. Define the Compton profile as the probability density of one momentum component:

J(q) = ∫∫ ρ(p₁, p₂, q) dp₁ dp₂.

The plane p₃ = q cuts the filled sphere in a disc of area π(p_F² − q²). Therefore

J(q) = 3(p_F² − q²)/(4p_F³) for |q| ≤ p_F,   (11)

and J = 0 beyond. This parabola has unit area and height J(0) = 3/(4p_F). It falls to half height at q = ±p_F/√2, so its full width at half maximum is Δq = √2 p_F.

Spectrum. Assume that a scattered photon transfers a fixed momentum Q along axis 3 to one electron, with a probability independent of p, and that the electron's energy is p²/2m before and after. For Q > 2p_F every final momentum has magnitude at least Q − p_F > p_F, so the Pauli principle blocks no transition. The energy transfer is

E = (|p + Q|² − |p|²)/2m = E₀ + Qp₃/m,   E₀ = Q²/2m.

Its probability density is therefore (m/Q) J(m(E − E₀)/Q). By (11) this is a parabola centred on E₀, with edges at E₀ ± Qp_F/m and full width at half maximum ΔE = √2 Qp_F/m.

Numbers. Take an assumed density n = 2.5 × 10²² cm⁻³; the results below belong to this model and are not measured properties of sodium. With a₀ the Bohr radius,

p_F/ħ = 9.05 nm⁻¹, that is p_F = 0.479 ħ/a₀,

J(0) = 1.57 a₀/ħ per electron,

Δq = 0.677 ħ/a₀.

Choose Q/ħ = 100 nm⁻¹. Then Q/p_F = 11.1, which exceeds 2. The Compton line of the model is centred at E₀ = 381 eV, extends from 312 eV to 450 eV, and has a full width at half maximum ΔE = 97.5 eV.